# Temperature Dependence of the Quadrupole Splitting of High-Spin Fe²⁺: verification in Python

```python
"""Quadrupole splitting of a high-spin 3d6 ion (S=2) with thermally populated t2g orbitals.

Result under test: splitting = (2/7) |Q| <r^-3> F (atomic units), where
    F = sqrt(px^2 + py^2 + pz^2 - px py - py pz - pz px)
and px, py, pz are thermal populations of the orbitals yz, xz, xy (label = absent axis).
Without spin-orbit coupling the populations are Boltzmann factors (Ingalls function);
with it they come from H = sum_k E_k P_k + lam L.S in the 15 states t2g x (S=2).
D1, D2: energies of xz and yz above xy; lam = -zeta/4; kT: thermal energy (all in eV).
Independent road: all determinants of six d electrons, projected on the quintet,
averaged field-gradient tensor, and diagonalization of the I=3/2 nuclear Hamiltonian.
"""
from itertools import combinations
import numpy as np
from scipy import constants as sc

KB = sc.k / sc.e


def spin_matrices(spin):
    m = np.arange(spin, -spin - 1, -1)
    plus = np.diag(np.sqrt(spin * (spin + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(plus + plus.T) / 2, (plus - plus.T) / 2j, np.diag(m)]


# ---------- angular integrals by quadrature; orbital order yz, xz, xy, x2-y2, z2 ----------
forms = np.zeros((5, 3, 3))
forms[0, 1, 2] = forms[0, 2, 1] = 1
forms[1, 0, 2] = forms[1, 2, 0] = 1
forms[2, 0, 1] = forms[2, 1, 0] = 1
forms[3] = np.diag([1, -1, 0])
forms[4] = np.diag([-1, -1, 2])
for form in forms:
    form *= np.sqrt(15 / (8 * np.pi * np.trace(form @ form)))
cos_t, w_t = np.polynomial.legendre.leggauss(12)
phi = 2 * np.pi * np.arange(24) / 24
ct, ph = [a.ravel() for a in np.meshgrid(cos_t, phi, indexing="ij")]
weight = np.repeat(w_t, 24) * 2 * np.pi / 24
st = np.sqrt(1 - ct**2)
n = np.array([st * np.cos(ph), st * np.sin(ph), ct])
orb = np.einsum("ig,aij,jg->ag", n, forms, n)
overlap = (orb * weight) @ orb.T
assert np.allclose(overlap, np.eye(5), atol=1e-12)
# angular momentum: -i r x grad acting on the quadratic form
grad = 2 * np.einsum("aij,jg->aig", forms, n)
rxgrad = np.cross(n.T[None, :, :], np.transpose(grad, (0, 2, 1)))
L_orb = [-1j * (orb * weight) @ rxgrad[:, :, a].T for a in range(3)]
# field gradient of one electron (charge -1) in units of <r^-3>
V_orb = np.array([[(orb * weight * -(3 * n[i] * n[j] - (i == j))) @ orb.T
                   for j in range(3)] for i in range(3)])
for k in range(3):
    expected = 6 / 7 * (np.diag(np.eye(3)[k]) - np.eye(3) / 3)
    assert np.allclose(V_orb[:, :, k, k], expected, atol=1e-12)

# ---------- six-electron determinants ----------
dets = [sum(1 << i for i in c) for c in combinations(range(10), 6)]
position = {d: i for i, d in enumerate(dets)}
entries = []
for d in dets:
    for q in range(10):
        if not d >> q & 1:
            continue
        rest = d ^ (1 << q)
        sign_q = (-1) ** bin(d & ((1 << q) - 1)).count("1")
        for p in range(10):
            if rest >> p & 1:
                continue
            sign_p = (-1) ** bin(rest & ((1 << p) - 1)).count("1")
            entries.append((position[rest | 1 << p], position[d], sign_q * sign_p, p, q))
row, col, sgn, cre, ann = np.array(entries).T


def many_body(one_body):
    out = np.zeros((len(dets), len(dets)), complex)
    np.add.at(out, (row, col), sgn * one_body[cre, ann])
    return out


half = spin_matrices(0.5)
S_tot = [many_body(np.kron(s, np.eye(5))) for s in half]
s2_val, s2_vec = np.linalg.eigh(sum(s @ s for s in S_tot))
quintet = s2_vec[:, np.abs(s2_val - 6) < 1e-8]
assert quintet.shape[1] == 25


def project(one_body):
    return quintet.conj().T @ many_body(one_body) @ quintet


S_q = [quintet.conj().T @ s @ quintet for s in S_tot]
L_q = [project(np.kron(np.eye(2), l)) for l in L_orb]
LS_one = project(sum(np.kron(s, l) for s, l in zip(half, L_orb)))
LS_tot = sum(l @ s for l, s in zip(L_q, S_q))
assert np.allclose(LS_one, -LS_tot / 4, atol=1e-10)      # lam = -zeta/4
V_q = [[project(np.kron(np.eye(2), V_orb[i, j])) for j in range(3)] for i in range(3)]
N_q = [project(np.kron(np.eye(2), np.diag(np.eye(5)[k]))) for k in range(5)]


def thermal_density(H, kT):
    e, u = np.linalg.eigh(H)
    w = np.exp(-(e - e[0]) / kT)
    return (u * (w / w.sum())) @ u.conj().T


def gradient_six_electrons(E, lam, cubic, kT):
    levels = list(E) + [cubic, cubic]
    H = sum(x * N for x, N in zip(levels, N_q)) - 4 * lam * LS_one
    rho = thermal_density(H, kT)
    return np.array([[np.trace(rho @ V_q[i][j]).real for j in range(3)] for i in range(3)])


I_nuc = spin_matrices(1.5)


def nuclear_splitting(V):
    """Splitting for unit quadrupole moment, from the I=3/2 Hamiltonian."""
    H = np.zeros((4, 4), complex)
    for i in range(3):
        for j in range(3):
            sym = 1.5 * (I_nuc[i] @ I_nuc[j] + I_nuc[j] @ I_nuc[i])
            H += V[i, j] * (sym - (i == j) * 3.75 * np.eye(4)) / 18
    e = np.linalg.eigvalsh(H)
    return e[3] - e[0]


# ---------- derived formulas and the 15-state model ----------
S2 = spin_matrices(2)
LS_t2g = sum(np.kron(L_orb[a][:3, :3], S2[a]) for a in range(3))


def model_H(E, lam):
    return np.kron(np.diag(E), np.eye(5)) + lam * LS_t2g


def orbital_populations(rho):
    return np.einsum("kmkm->k", rho.reshape(3, 5, 3, 5)).real


def populations(E, lam, kT):
    return orbital_populations(thermal_density(model_H(E, lam), kT))


def F_of(p):
    return np.sqrt(max(p @ p - p[0] * p[1] - p[1] * p[2] - p[2] * p[0], 0))


def ingalls(D1, D2, kT):
    a, b = np.exp(-D1 / kT), np.exp(-D2 / kT)
    return np.sqrt(1 + a * a + b * b - a - b - a * b) / (1 + a + b)


def second_order_populations(E, lam, kT):
    E = np.array(E, float)
    p0 = np.exp(-(E - E.min()) / kT)
    p0 /= p0.sum()
    G = sum((p0[k] - p0[l]) / (E[l] - E[k]) for k in range(3) for l in range(k))
    p = p0.copy()
    for k in range(3):
        s = sum(p0[k] / kT / (E[l] - E[k]) - (p0[k] - p0[l]) / (E[l] - E[k])**2
                for l in range(3) if l != k)
        p[k] += 2 * lam**2 * (s - p0[k] * G / kT)
    return p


D1, D2, lam = 0.05, 0.10, -0.010
E = (D2, D1, 0.0)
temps = [10, 80, 150, 300, 450, 600]

# Formula against the six-electron calculation, without and with spin-orbit coupling
worst_plain = worst_so = 0
for T in temps:
    V = gradient_six_electrons(E, 0.0, 10.0, KB * T)
    worst_plain = max(worst_plain, abs(nuclear_splitting(V) * 3.5 - ingalls(D1, D2, KB * T)))
    V = gradient_six_electrons(E, lam, 1e4, KB * T)
    assert np.abs(V - np.diag(np.diag(V))).max() < 1e-8
    worst_so = max(worst_so, abs(nuclear_splitting(V) * 3.5 - F_of(populations(E, lam, KB * T))))
assert worst_plain < 1e-9
assert worst_so < 1e-5          # remaining e_g admixture at a gap of 1e4 eV

# Populations as derivatives of the free energy
kT, h = KB * 300, 1e-5


def free_energy(levels):
    return -kT * np.log(np.exp(-np.linalg.eigvalsh(model_H(levels, lam)) / kT).sum())


slopes = [(free_energy(np.array(E) + h * u) - free_energy(np.array(E) - h * u)) / (2 * h)
          for u in np.eye(3)]
assert np.allclose(slopes, populations(E, lam, kT), atol=1e-6)

# Second-order populations: the error must be of third order in lam
errors = [np.linalg.norm(populations(E, x, kT) - second_order_populations(E, x, kT))
          for x in (-2e-4, -1e-4)]
shift = np.linalg.norm(populations(E, -1e-4, kT) - populations(E, 0, kT))
error_ratio = errors[0] / errors[1]
assert 7 < error_ratio < 9 and errors[1] < 0.03 * shift

# Plateau between zero-field splitting and orbital splitting, and true ground state
small = -2e-4
plateau = 1 - F_of(populations(E, small, KB * 30))
plateau_law = 3 * small**2 * (1 / D1**2 + 1 / D2**2)
assert abs(plateau / plateau_law - 1) < 0.03


def ground_F(x):
    vec = np.linalg.eigh(model_H(E, x))[1][:, 0]
    return F_of(orbital_populations(np.outer(vec, vec.conj())))


def ground_reduction_law(x):
    sx2, sy2 = S2[0] @ S2[0], S2[1] @ S2[1]
    g = np.linalg.eigh(-(sx2 / D1 + sy2 / D2))[1][:, 0]
    mx, my = [(g.conj() @ s @ g).real for s in (sx2, sy2)]
    return 1.5 * x**2 * (mx / D1**2 + my / D2**2), mx, my


assert abs((1 - ground_F(small)) / ground_reduction_law(small)[0] - 1) < 0.03

# High-temperature laws (formal temperature, expansion parameter about 0.01)
kT_hot = KB * 1e5
F_hot, F_hot_so = ingalls(D1, D2, kT_hot), F_of(populations(E, lam, kT_hot))
assert abs(F_hot * 3 * kT_hot / np.sqrt(D1**2 + D2**2 - D1 * D2) - 1) < 0.02
hot_coefficient = (1 - F_hot_so / F_hot) * (kT_hot / lam)**2
assert abs(hot_coefficient - 1) < 0.05

# Two close orbitals, third one remote
close = []
for d in (0.0, 0.005, 0.02, 0.08, 0.32):
    full = F_of(populations((d, 0.0, 100.0), lam, KB * 2))
    law = np.sqrt(0.25 + 0.75 * d**2 / (d**2 + 16 * lam**2))
    assert abs(full - law) < 1e-3
    close.append((d, full, law))

# Is F always reduced? Search over parameters
scan = []
for a in (0.0, 0.01, 0.03, 0.1):
    for b in (0.01, 0.03, 0.1, 0.3):
        if b < a:
            continue
        for x in (-0.003, -0.01, -0.02):
            for T in (20, 50, 100, 200, 300, 600, 1000):
                ratio = F_of(populations((b, a, 0.0), x, KB * T)) / ingalls(a, b, KB * T)
                scan.append((ratio, a, b, x, T))
top = max(scan)

# ---------- worked example ----------
r3, Q, E_gamma = 20.0, 2e-9, 1.4e4
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10
dE0 = 2 / 7 * coulomb * Q * r3
to_mm_s = sc.c * 1e3 / E_gamma
print(f"D1 = {D1:.3f} eV, D2 = {D2:.3f} eV, lam = {lam:.3f} eV, zeta = {-4*lam:.3f} eV")
print(f"effective <r^-3> = {r3:.1f} 1/angstrom^3, Q = {Q:.1e} angstrom^2")
print(f"e^2/(4 pi eps0) = {coulomb:.4f} eV angstrom")
print(f"rough gamma energy = {E_gamma:.1e} eV")
print(f"single-orbital splitting dE0 = {dE0:.4e} eV = {dE0*to_mm_s:.2f} mm/s")
print("T (K), kT (eV), F0 (Ingalls), F full, F second order, F/F0:")
for T in temps:
    kT = KB * T
    f0, f1 = ingalls(D1, D2, kT), F_of(populations(E, lam, kT))
    f2 = F_of(second_order_populations(E, lam, kT))
    print(f"  {T:4d} {kT:.5f} {f0:.4f} {f1:.4f} {f2:.4f} {f1/f0:.4f}")
print("T (K), splitting without and with spin-orbit (eV), with it (mm/s):")
for T in temps:
    f0, f1 = ingalls(D1, D2, KB * T), F_of(populations(E, lam, KB * T))
    print(f"  {T:4d} {dE0*f0:.4e} {dE0*f1:.4e} {dE0*f1*to_mm_s:.2f}")
kT = KB * 300
for name, x in (("without", 0.0), ("with", lam)):
    p = populations(E, x, kT)
    v = 6 / 7 * (p - 1 / 3)
    v = v[np.argsort(np.abs(v))]
    print(f"300 K {name} spin-orbit: p(yz,xz,xy) = {p[0]:.4f} {p[1]:.4f} {p[2]:.4f}")
    print(f"  Vzz/<r^-3> = {v[2]:.4f}, eta = {(v[1]-v[0])/v[2] if v[2]*v[1] > 0 else abs((v[0]-v[1])/v[2]):.4f}")
law, mx, my = ground_reduction_law(lam)
levels = np.linalg.eigvalsh(model_H(E, lam))
print(f"lowest five levels above ground (eV): {np.round(levels[:5]-levels[0], 5)}")
print(f"ground state: <Sx^2> = {mx:.4f}, <Sy^2> = {my:.4f} (effective spin H)")
print(f"T=0 F: full {ground_F(lam):.4f}, second order {1-law:.4f}")
print(f"plateau law for example: F = {1-3*lam**2*(1/D1**2+1/D2**2):.4f}")
F_eg = nuclear_splitting(gradient_six_electrons(E, lam, 1.0, kT)) * 3.5
print(f"300 K F with e_g orbitals at 1 eV: {F_eg:.4f}")
print(f"largest deviation from six-electron F: {worst_plain:.1e} (lam=0), {worst_so:.1e} (lam)")
print(f"second-order error ratio on halving lam: {error_ratio:.3f}")
print(f"plateau test at lam = {small:.0e} eV: 1-F = {plateau:.4e}, law {plateau_law:.4e}")
print(f"high-T coefficient of (lam/kT)^2: {hot_coefficient:.4f}")
print("close orbitals: d (eV), F full, F law:")
for d, full, law in close:
    print(f"  {d:.3f} {full:.4f} {law:.4f}")
print(f"scan of {len(scan)} cases: largest F/F0 = {top[0]:.6f}; cases above 1: "
      f"{sum(s[0] > 1 + 1e-9 for s in scan)}")
print(f"  at D1 = {top[1]} eV, D2 = {top[2]} eV, lam = {top[3]} eV, T = {top[4]} K")
print("no test failed")
```

Running it gives:

```
D1 = 0.050 eV, D2 = 0.100 eV, lam = -0.010 eV, zeta = 0.040 eV
effective <r^-3> = 20.0 1/angstrom^3, Q = 2.0e-09 angstrom^2
e^2/(4 pi eps0) = 14.3996 eV angstrom
rough gamma energy = 1.4e+04 eV
single-orbital splitting dE0 = 1.6457e-07 eV = 3.52 mm/s
T (K), kT (eV), F0 (Ingalls), F full, F second order, F/F0:
    10 0.00086 1.0000 0.8087 0.8516 0.8087
    80 0.00689 0.9989 0.8515 0.8516 0.8524
   150 0.01293 0.9688 0.8467 0.8407 0.8739
   300 0.02585 0.7924 0.7301 0.7283 0.9214
   450 0.03878 0.6233 0.5934 0.5932 0.9520
   600 0.05170 0.5019 0.4864 0.4864 0.9690
T (K), splitting without and with spin-orbit (eV), with it (mm/s):
    10 1.6457e-07 1.3309e-07 2.85
    80 1.6439e-07 1.4014e-07 3.00
   150 1.5944e-07 1.3934e-07 2.98
   300 1.3040e-07 1.2015e-07 2.57
   450 1.0258e-07 9.7652e-08 2.09
   600 8.2602e-08 8.0042e-08 1.71
300 K without spin-orbit: p(yz,xz,xy) = 0.0179 0.1240 0.8580
  Vzz/<r^-3> = 0.4497, eta = 0.2022
300 K with spin-orbit: p(yz,xz,xy) = 0.0355 0.1488 0.8156
  Vzz/<r^-3> = 0.4134, eta = 0.2348
lowest five levels above ground (eV): [0.      0.00056 0.00272 0.0066  0.00694]
ground state: <Sx^2> = 3.7321, <Sy^2> = 2.0000 (effective spin H)
T=0 F: full 0.8068, second order 0.7461
plateau law for example: F = 0.8500
300 K F with e_g orbitals at 1 eV: 0.7310
largest deviation from six-electron F: 1.2e-13 (lam=0), 4.0e-07 (lam)
second-order error ratio on halving lam: 7.891
plateau test at lam = -2e-04 eV: 1-F = 6.0157e-05, law 6.0000e-05
high-T coefficient of (lam/kT)^2: 1.0003
close orbitals: d (eV), F full, F law:
  0.000 0.5000 0.5000
  0.005 0.5114 0.5114
  0.020 0.6324 0.6325
  0.080 0.9219 0.9220
  0.320 0.9942 0.9942
scan of 273 cases: largest F/F0 = 0.999551; cases above 1: 0
  at D1 = 0.0 eV, D2 = 0.3 eV, lam = -0.003 eV, T = 1000 K
no test failed
```
